Climbing-Image Nudged Elastic Band for an Ion on a Curved Potential

**What scaling and symmetry fix**

An ion hops between two sites along a curved valley. Its potential energy is

V(x,y) = U(x) + (K/2)[y − f(x)]²

U′(x) = g(x² − a²)(x − s), U(−a) = 0

f(x) = c(1 − x²/a²)

with g, K > 0 and |s| < a. The wells are at x = ±a, the valley bends up to height c between them, and K is the stiffness across it. The algebra is in atomic units; numbers are in eV and Å.

In the variables x and η = √K [y − f(x)] the potential is U(x) + η²/2, which contains neither c nor K. A smooth invertible change of variables moves stationary points but does not alter their energies, so the barrier cannot depend on c or K. What remains is g, an energy per length⁴, and the lengths a and s. Hence

E_b = g a⁴ Φ(s/a).

Reflecting x and changing the sign of s exchanges the wells, so the reverse barrier is g a⁴ Φ(−s/a). One integral gives Φ. Put u = x + a and L = a + s. Then x² − a² = u(u − 2a) and x − s = u − L, so

E_b = g ∫₀ᴸ [u³ − (2a + L)u² + 2aLu] du
= g[L⁴/4 − (2a + L)L³/3 + aL³]
= gL³(4a − L)/12
= g(a + s)³(3a − s)/12.

Thus Φ(σ) = (1 + σ)³(3 − σ)/12. For equal wells Φ(0) = 1/4. As s approaches a, the reverse barrier g(a − s)³(3a + s)/12 vanishes as the cube of a − s: the saddle merges with the right-hand well.

**Why this is the barrier to be found**

At a stationary point V_y = K(y − f) = 0, so y = f. Then V_x = U′ − K(y − f)f′ reduces to U′, which vanishes at −a, s and a. The second derivatives there are V_xx = U″ + Kf′², V_xy = −Kf′ and V_yy = K, so the Hessian H has

det H = (U″ + Kf′²)K − K²f′² = K U″.

At x = ±a, U″ > 0; since V_yy > 0 too, these are minima. At x = s, U″ = g(s² − a²) < 0, which makes it a saddle. Every continuous path between the wells crosses the line x = s, where V ≥ U(s) because the second term of V is a square. No path can therefore have a maximum below E_b, and the valley floor y = f(x) attains it.

The floor is nevertheless not the minimum-energy path. On it, ∇V = (U′, 0) points along x, whereas a steepest-descent path must run along ∇V. The two agree in direction where f′ = 0, not in general.

**One movable image, by hand**

Let a = 1.3 Å, c = 0.8 Å, g = 0.8 eV/Å⁴, K = 6 eV/Å², and first s = 0. Fix the ends A = (−a, 0) and B = (a, 0), and join one movable image R = (x, y) to both by springs of constant k_s. The function to be minimized is

W = V + (k_s/2)(|R − A|² + |R − B|²) = V + k_s(x² + y² + a²).

By symmetry x = 0 is stationary. The y derivative gives

K(y − c) + 2k_s y = 0, so y = Kc/(K + 2k_s).

For k_s = 5 eV/Å² this is 6 × 0.8/16 = 0.3 Å, not the 0.8 Å of the saddle. The springs have pulled the image across the inside of the bend, at a cost of (6/2)(0.5)² = 0.75 eV on top of the true barrier ga⁴/4 = 0.571 eV. This is corner cutting.

Weaker springs reduce that cost but bring another fault. At the stationary point W_xy = 0, and

W_xx = −ga² + 2k_s − [2k_s K/(K + 2k_s)](2c²/a²).

The first term is the downward curvature of the barrier; the last comes from −K(y − f)f″. For k_s = 5 eV/Å² the sum is −1.35 + 10 − 2.84 = 5.81 eV/Å², and the image is stable. For k_s = 0.1 eV/Å² it is −1.35 + 0.20 − 0.15 = −1.30 eV/Å², and the image slides off the barrier into a well.

Both faults arise because each force acts in a direction where it does harm. The spring should space images along the path, and the potential should place them across it. Take the unit tangent t = (1, 0), keep the potential force across t and the spring force along t. The conditions become y = f(x) and equal distances to A and B, so R = (0, c). For s = 0 this is the saddle, whatever k_s is.

Now let s = 0.1 Å and keep t = (1, 0) for this hand calculation. The image still rests at x = 0, although the saddle has moved. It lies too low by U(s) − U(0), which is ga²s²/2 = 0.0068 eV to leading order in s/a. The missing information is the discarded force along t. Instead of discarding it, reverse it:

F = (−V_x, −V_y) → (+V_x, −V_y).

At (0, 0.8 Å), V_x = ga²s = 0.135 eV/Å and V_y = 0, so the image now moves towards the saddle. It can rest where V_x = V_y = 0 and nowhere else.

**The general method**

Let R_0, …, R_N be the images, with fixed ends, and F_i = −∇V(R_i). Define the chords e₊ = R_{i+1} − R_i and e₋ = R_i − R_{i−1}.

1. Start with equally spaced images on the straight line between the wells.
2. Choose the tangent. If energy rises through i−1, i, i+1, take t along e₊; if it falls, along e₋. At a local extremum let D_max and D_min be the larger and smaller of |V_{i+1} − V_i| and |V_{i−1} − V_i|. Take D_max e₊ + D_min e₋ if V_{i+1} > V_{i−1}, and D_min e₊ + D_max e₋ otherwise. Normalize. The weights make the direction change continuously as neighbouring energies change order.
3. Move each ordinary image with the nudged force

F_i − (F_i·t)t + k_s(|e₊| − |e₋|)t.

4. After a preliminary relaxation, select the highest image and mark it by the index c (not the bend height). Give it no spring force and move it with

G_c = F_c − 2(F_c·t)t = (I − 2tt^T)F_c.

5. Repeat R_i ← R_i + h × force until all force components are below a chosen limit.

The calculations below begin climbing after 300 steps and stop at 10⁻⁸ eV/Å. They use h = 1/(20 + 4k_s), in Å²/eV with k_s in eV/Å². The reason is that a relaxing mode of stiffness Λ is multiplied by 1 − hΛ per step, which requires hΛ < 2. A chain of springs has stiffness up to 4k_s, and the largest Hessian eigenvalue at the starting well is 17.0 eV/Å². A further stiffness, of order |F| divided by the image spacing, comes from the turning of the tangent when an image moves sideways. It is harmless for the bands used here but grows with the number of images: with 224 segments the largest stiffness is about 64 eV/Å², above the limit 2/h = 48 eV/Å² at k_s = 1 eV/Å², and the step must then be reduced.

At rest, the part of the nudged force along t gives |e₊| = |e₋|. The spring constant has dropped out of the geometry: the images are equally spaced on each side of the climber. On a rising stretch the part across t gives ∇V(R_i) parallel to R_{i+1} − R_i. Read downhill from the saddle, this is a backward Euler step along the steepest-descent path. Each step has an error of order d² for spacing d, and there are of order 1/d steps, so image positions are expected to be accurate to first order in d.

The energy of the climbing image does not inherit this error. Since (I − 2tt^T)² = I, the reflection is invertible, and G_c = 0 implies ∇V(R_c) = 0 even if t is inaccurate.

**When the climbing image converges**

Let δ be a small displacement from a stationary point. To first order F_c = −Hδ. Variations of t multiply this small force and enter only beyond first order, provided t is continuous. In continuous relaxation time, therefore,

dδ/dτ = −Mδ, M = (I − 2tt^T)H.

In the basis of eigenvectors of H at a saddle, with λ₋ < 0 < λ₊, let t = (cos θ, sin θ), so that θ is its angle from the unstable mode. Using 1 − 2cos²θ = −cos 2θ and 1 − 2sin²θ = cos 2θ,

M = [ −λ₋ cos 2θ, −λ₊ sin 2θ ; −λ₋ sin 2θ, λ₊ cos 2θ ]

tr M = (λ₊ − λ₋) cos 2θ

det M = −λ₋λ₊(cos² 2θ + sin² 2θ) = −λ₋λ₊ > 0.

A real 2 × 2 matrix with positive determinant has eigenvalues whose real parts share the sign of the trace. Displacements therefore decay for θ < 45° and grow for 45° < θ ≤ 90°. At 45° the linear analysis does not decide. At a minimum det M = −det H < 0, so one eigenvalue is negative and some displacement grows: a minimum repels the climber.

This criterion is for two dimensions and small steps. For an eigenvalue μ of M, one step multiplies the displacement by 1 − hμ, and |1 − hμ| < 1 requires h < 2 Re μ/|μ|². A complex pair near 45° has a small real part and needs a correspondingly small step.

The criterion was tested at the saddle of the example below, with t held fixed, h = 0.001 Å²/eV and relaxation time 10 Å²/eV. At 40° two small displacements shrank to 0.0015 and 0.0025 of their initial lengths; at 50° they grew by factors of 638 and 882. The logarithm of the area they span should change at the rate −tr M, which is −1.281 and +1.281 eV/Å². The measured rates were −1.274 and +1.289 eV/Å². The finite step explains the difference: ln det(I − hM)/h = −tr M + h[det M − (tr M)²/2] + …, and the correction is 0.001 × (8.06 − 0.82) = +0.007 eV/Å² in both cases.

**The unprojected band in general**

If the whole potential force and the whole spring force are kept, equilibrium requires

∇V(R_i) = k_s Δ²R_i, Δ²R_i = R_{i+1} − 2R_i + R_{i−1}.

In this potential the y component is K[y_i − f(x_i)] = k_s Δ²y_i. Solving for y_i − f(x_i) and inserting it into V gives

V_i − E_b = [U(x_i) − U(s)] + k_s²(Δ²y_i)²/(2K).

For an image between the wells the first bracket is zero or negative, since U is highest at s; it measures sliding. The second term is zero or positive and measures corner cutting. The highest image can thus err either way. The highest point of the continuous line through the images cannot lie below E_b, because that line crosses x = s.

**Numbers for an oxygen hop**

Take s = 0.1 Å and the other parameters as before. They are round values, not fitted to any material, and are meant only to resemble an oxygen ion moving into a doubly charged vacancy in HfO2, a gate dielectric: a hop of about 2.6 Å over about 0.7 eV. The forward barrier is

E_b = 0.8 × 1.4³ × 3.8/12 = 0.6951 eV = 0.02555 hartree,

and the reverse barrier is 0.8 × 1.2³ × 4.0/12 = 0.4608 eV. The saddle is at (0.1000, 0.7953) Å, with Hessian eigenvalues −1.334 and 6.044 eV/Å². Their product, −8.06 eV²/Å⁴, agrees with K U″(s) = 6 × (−1.344). The minimum-energy path, integrated downhill from the saddle, is 3.20 Å long and departs from the valley floor by up to 0.060 Å in y.

The climbing band gives 0.695147 eV in all four runs:

- 7 segments, k_s = 5 eV/Å²: 796 steps, largest distance of an image from the path 0.0125 Å.
- 14 segments, same k_s: 974 steps, 0.0078 Å.
- 28 segments, same k_s: 2501 steps, 0.0038 Å.
- 7 segments, k_s = 1 eV/Å²: 937 steps, 0.0125 Å.

The path error falls by factors of 1.6 and 2.1 on successive doublings; the second is close to the factor of 2 expected at first order. Changing k_s changes the number of steps, not the result. The climber's tangent is within 0.9° of the unstable mode, far inside the 45° limit.

Without a climber, the 7-segment nudged band with k_s = 5 eV/Å² gives 0.6848 eV, which is 0.0104 eV too low. Its mean spacing is 0.453 Å. If the saddle lay midway between two images, the quadratic estimate of the miss would be 1.334 × (0.227)²/2 = 0.034 eV. Here an image happens to lie closer.

For the unprojected band, the number of segments is held at 7 and k_s is varied, each run starting from the straight line. A soft band has several equilibria, so the entries belong to this start: at k_s = 1 eV/Å² another equilibrium, lower in potential plus spring energy, errs by −0.221 eV. The entries are sliding + cutting = error, in eV:

k_s = 0.1 eV/Å²: −0.449 + 0.000 = −0.449
k_s = 1 eV/Å²: −0.084 + 0.018 = −0.066
k_s = 5 eV/Å²: −0.005 + 0.077 = +0.072
k_s = 20 eV/Å²: −0.005 + 0.314 = +0.309
k_s = 100 eV/Å²: −0.006 + 1.077 = +1.071

With the softest springs the highest movable image is at 0.246 eV, well below the barrier, while the line through the images reaches 2.13 eV because a long segment cuts across the bend. With infinitely stiff springs the band would become the straight line, whose maximum is 2.61 eV. The error is negative at k_s = 1 eV/Å² and positive at 5 eV/Å²; these two values do not show how it varies between them. Agreement with E_b in that interval would be a cancellation of two errors, which the energy alone would not reveal. The gradient at the image, k_sΔ²R_i, would: the cutting term requires Δ²y_i ≠ 0, whereas at a saddle the gradient vanishes.

**What the errors do to a rate**

In classical harmonic transition-state theory the hop rate is the mean one-way thermal speed, √(k_BT/2πM), times the probability density at the saddle, where M now denotes the ion mass. Gaussian integrals over the mode across the saddle and over both well modes λ₁, λ₂ give

rate = √(k_BT/2πM) × √(2πk_BT/λ₊) × [√(λ₁λ₂)/(2πk_BT)] e^(−E_b/k_BT)
= (1/2π)√(λ₁λ₂/(λ₊M)) e^(−E_b/k_BT).

With λ₁ = 1.030 and λ₂ = 16.97 eV/Å² and the mass of oxygen, the prefactor is 6.65 THz. At 400 K, k_BT = 0.03447 eV and the rate is 1.16 × 10⁴ s⁻¹. A barrier error δE multiplies it by exp(−δE/k_BT). The unprojected band relaxed from the straight line makes the rate 6.7 times too high at k_s = 1 eV/Å² (about 600 times for the other equilibrium) and about 8 times too low at 5 eV/Å².

Two approximations in this rate are small here. Integrating the full classical Boltzmann factor over the well and along the line x = s changes it by a factor of 0.994. This is the product of 0.990 from anharmonicity and √(λ₊/K) = 1.004 from using the line x = s in place of the stable mode as dividing line. Quantum motion matters more. A bound mode of frequency ω contributes the ratio of classical to quantum partition functions, sinh(u/2)/(u/2) ≈ 1 + u²/24 with u = ω/k_BT. Tunnelling through a parabolic barrier contributes (u/2)/sin(u/2) ≈ 1 + u²/24. Well modes multiply the rate, the mode across the saddle divides it, and u² = |λ|/[M(k_BT)²], so to leading order

quantum factor ≈ 1 + (tr H_well − tr H_saddle)/[24M(k_BT)²].

This gives 1.122; the full mode factors give 1.125, of which tunnelling supplies 1.012.

**The model beside a gate stack**

A gate field pushes the ion with a force p along x and adds −px to V. The barrier is then [U(x_s) − px_s] − [U(x_m) − px_m], where x_s and x_m are the shifted saddle and minimum. Both are stationary, so their shifts do not contribute to the first derivative:

dE_b/dp = −(x_s − x_m), which is −(a + s) at p = 0.

For charge 2e and 1 MV/cm, p = 0.020 eV/Å. The linear lowering is 0.020 × 1.4 = 0.0280 eV and the full result 0.0278 eV, which raises the rate 2.2 times. The field at an ion in a polarizable oxide need not equal the macroscopic field. The Lorentz factor (ε + 2)/3 is 7.33 for a rough permittivity of 20. It assumes point-like dipoles in cubic surroundings and serves here as a deliberately large estimate. It lowers the barrier by 0.194 eV and raises the Boltzmann factor about 270 times; the rate rises slightly less, because the field also softens the starting well. The linear estimate, 0.205 eV, is then visibly too large, because the field brings saddle and minimum closer together.

In a real film the neighbouring atoms relax during the hop, the vacancy may change its charge state, and disorder gives different sites different barriers. A two-coordinate potential cannot size these effects, but it shows the sensitivity: a change of 0.1 eV alters the rate at 400 K by exp(0.1/0.03447), about 18 times. On this surface, with its single saddle, the climbing image removes the error of locating the saddle; the error of the surface remains. Where a path crosses several saddles, a band with too few images can miss the highest one and climb to a lower one, so the energy between images must be checked as well. The full numerical output follows.

Table of computed values

```
a, s, c = 1.3, 0.1, 0.8 angstrom
g = 0.8 eV/angstrom^4, K = 6.0 eV/angstrom^2
T = 400 K, kT = 0.03447 eV, mass = 15.999 u
exact saddle x, y = 0.10000, 0.79527 angstrom
exact forward barrier = 0.695147 eV = 0.025546 hartree
exact reverse barrier = 0.460800 eV
Hessian eigenvalues, start = 1.0295, 16.9713 eV/angstrom^2
Hessian eigenvalues, saddle = -1.3342, 6.0440 eV/angstrom^2
minimum-energy path length = 3.1985 angstrom
largest y gap, path to valley floor = 0.0600 angstrom
Climbing band: segments, spring (eV/angstrom^2), barrier (eV),
  steps, largest image-path gap (angstrom), tangent angle (deg)
   7  5.0 0.695146667    796 0.01253 0.88
  14  5.0 0.695146667    974 0.00783 0.17
  28  5.0 0.695146667   2501 0.00375 0.05
   7  1.0 0.695146667    937 0.01253 0.88
Projected band, no climber, 7 segments, spring 5.0 eV/angstrom^2:
  highest image = 0.684768 eV, error = -0.010379 eV
  mean spacing = 0.4534 angstrom, steps = 551
  half-spacing miss estimate = 0.03428 eV
Reflected flow at saddle, time 10 angstrom^2/eV:
  angle (deg), distance ratios of two starts,
  area growth rate, trace formula (eV/angstrom^2)
  40 1.473e-03 2.518e-03 -1.2740 -1.2812
  50 6.377e+02 8.817e+02 +1.2886 +1.2812
Reflected flow at minimum, time 2 angstrom^2/eV, distance ratio:
  0 deg: 6.496e+00, 45 deg: 8.402e+03
Unprojected band, 7 segments: spring (eV/angstrom^2),
  top image, sliding, cutting, error (eV), rate factor, line max (eV)
    0.1 0.24571 -0.44945 0.00001 -0.44944 4.599e+05 2.12670
    1.0 0.62933 -0.08407 0.01825 -0.06582 6.749e+00 0.84442
    5.0 0.76759 -0.00473 0.07718 +0.07245 1.222e-01 0.78701
   20.0 1.00445 -0.00450 0.31381 +0.30931 1.267e-04 1.03991
  100.0 1.76654 -0.00556 1.07695 +1.07139 3.170e-14 1.83084
straight-line barrier = 2.60994 eV
harmonic prefactor = 6.6453 THz
harmonic hop rate = 1.1589e+04 1/s
anharmonic rate factor = 0.9937
tunnelling factor = 1.0123
total quantum factor = 1.1250, leading order = 1.1218
field = 1.0 MV/cm, charge = 2 e, permittivity = 20
Lorentz local-field factor = 7.333
Field: force (eV/angstrom), lowering, linear (eV), rate factor
  macroscopic: 0.0200 0.02778 0.02800 2.239e+00
  Lorentz: 0.1467 0.19353 0.20533 2.744e+02
```
